# Fastest wrinkles of a compressed oxide scale on a deep viscous substrate, part 2

A thin elastic scale lies on a creeping alloy, treated as an incompressible Newtonian liquid of viscosity $\eta$ without inertia. The question is which ripples grow, and how fast. The scale has thickness $h$, Young modulus $E$, Poisson ratio $\nu$ and in-plane stress $\sigma$, positive in compression. The force per width $N=\sigma h$ is held constant; $\bar E=E/(1-\nu^2)$ and $D=\bar Eh^3/12$.

The $z$ axis points upward, with the liquid surface at $z=0$. The upward deflection is $w=A(t)\cos kx$, with $\lambda=2\pi/k$, small slopes and $kh\ll1$. The liquid has velocities $v_x=U(z)\sin kx$, $v_z=W(z)\cos kx$ and pressure $p=\Pi(z)\cos kx$. Primes on $W$ mean $d/dz$, and a dot means a time derivative. The normal stress $\sigma_{zz}$ is positive in tension.

An upward load $Q\cos kx$ per unit area holds a ripple in place if

$$Q=\left(Dk^4-Nk^2\right)A. \tag{1}$$

The flow obeys

$$W''''-2k^2W''+k^4W=\left(\frac{d^2}{dz^2}-k^2\right)^2W=0 . \tag{3}$$

In a deep liquid, $W=(a+bz)e^{kz}$ with $a=V=\dot A$ and $b=-k(V+U_0)$, where $V$ and $U_0$ are the vertical and tangential surface velocity amplitudes. The surface normal stress has amplitude $2\eta kV$, by (4), and the shear stress $2\eta kU_0$, by (5). Ripples grow as $e^{st}$, with

$$s(k)=\frac{Nk-Dk^3}{2\eta}. \tag{6}$$

The shortest unstable ripple (subscript $c$) and the fastest (subscript $m$) satisfy

$$\lambda_c=2\pi\sqrt{\frac DN},\qquad \lambda_m=2\pi\sqrt{\frac{3D}{N}}=\sqrt3\,\lambda_c . \tag{7}$$

$$s_m=\frac{k_m}{2\eta}\left(N-\frac N3\right)=\frac{Nk_m}{3\eta}. \tag{8}$$

$$\lambda_m=\pi h\sqrt{\frac{\bar E}{\sigma}},\qquad s_m=\frac{2\sigma}{3\eta}\sqrt{\frac{\sigma}{\bar E}} . \tag{10}$$

With $y=k/k_m$, $s/s_m=(3y-y^3)/2$.

The example is an alumina scale with $E=350$ GPa, $\nu=0.24$, $h=1$ µm and $\sigma=1$ GPa, on an alloy with $\eta=3\times10^{11}$ Pa s. Then $\bar E=371.4$ GPa, $N=1000$ N/m, $D=3.095\times10^{-8}$ N m, $k_c=0.1798$ µm⁻¹, $k_m=0.1038$ µm⁻¹ and $s_m=1.153\times10^{-4}$ s⁻¹. Tenfold growth, from 20 nm to 200 nm, takes 5.55 h.

## How depth, thickness and creep change the result

The scale has thickness $h$, compressive stress $\sigma$, force per width $N=\sigma h$, plane-strain modulus $\bar E=E/(1-\nu^2)$ and bending stiffness $D=\bar Eh^3/12$. On a deep liquid of viscosity $\eta$, a ripple of wavenumber $k$ grows at the rate $s=(Nk-Dk^3)/(2\eta)$. The cutoff is $k_c=\sqrt{N/D}$, the peak is $k_m=k_c/\sqrt3$, and the peak rate is $s_m=Nk_m/(3\eta)$. In the example $h=1$ µm, $\sigma=1$ GPa and $\eta=3\times10^{11}$ Pa s, so that $\lambda_c=34.95$ µm, $\lambda_m=60.54$ µm and $1/s_m=2.41$ h.

The first condition on these results is the depth of the liquid. Suppose that it has a finite depth $H_b$ and rests on a rigid base to which it sticks. When $kH_b\ll1$, the flow is nearly horizontal and the pressure is nearly uniform through the depth. With no tangential motion at the upper surface, $\eta\,\partial_z^2v_x=\partial_xp$ gives

$$v_x=\frac{1}{2\eta}\frac{\partial p}{\partial x}\,z(z+H_b),\qquad \int_{-H_b}^{0}v_x\,dz=-\frac{H_b^3}{12\eta}\frac{\partial p}{\partial x}.$$

The surface rises where the flux converges, so $\partial_tw=(H_b^3/12\eta)\,\partial_x^2p$. For a pressure $\Pi\cos kx$ this means $\dot A=-H_b^3k^2\Pi/(12\eta)$. The viscous part of the normal stress is zero at a surface without tangential motion, and the resisting stress is $-\Pi=12\eta\dot A/(k^2H_b^3)$. Equating it to the drive $(Nk^2-Dk^4)A$ gives

$$s=\frac{H_b^3}{12\eta}\left(Nk^4-Dk^6\right). \tag{11}$$

The derivative vanishes at $4N=6Dk^2$, or $k_m^2=2k_c^2/3$. The wavelength ratio is then $\sqrt{3/2}=1.2247$ instead of $\sqrt3$. Long ripples are at a disadvantage because liquid must be driven over a long distance through a narrow channel. The cutoff itself is unchanged, since at the cutoff nothing moves.

Between the two limits, the flow equation $(d^2/dz^2-k^2)^2W=0$ can be solved numerically with $W=W'=0$ at the base and with a vertically moving surface that has no tangential velocity. Here $W$ was expanded in 32 Chebyshev polynomials, with the equation imposed at 28 interior points and the four boundary conditions added. The resulting normal stress replaces $2\eta k\dot A$, and the maximum of the growth rate is located numerically. For $k_cH_b=0.1$, 1 and 3 the wavelength ratio is 1.2249, 1.2396 and 1.3725. For $k_cH_b=10$ it is 1.724, and for 30 it is 1.732. In the example, $k_cH_b=10$ corresponds to $10/0.1798\approx56$ µm. As far as the flow is concerned, a layer about as deep as one wavelength is already nearly deep.

The second condition is that the scale be thin compared with the ripple. At the peak, $(k_mh)^2=4\sigma/\bar E$, so the corrections to plate theory are governed by the strain-like ratio $\sigma/\bar E$, which is $2.69\times10^{-3}$ here. To find their size, the scale can be treated as a prestressed elastic solid without assuming that its cross-sections stay straight. For displacements $u_x$ and $u_z$, the second-order energy per unit volume is the ordinary elastic energy of the strain increments minus

$$\frac{\sigma}{2}\left[\left(\frac{\partial u_x}{\partial x}\right)^2+\left(\frac{\partial u_z}{\partial x}\right)^2\right].$$

This last term is the energy that the compressive stress gives up through the quadratic part of the Green strain along $x$, which is half the relative change of the squared length of a line element.

In the calculation, each displacement was a sinusoid in $x$ multiplied by a polynomial of sixth degree in $z$. The energy was made stationary at given displacements of the lower face, which leaves a stiffness matrix with two rows and two columns. Both components of the face motion were resisted by the deep-liquid drag $2\eta k$, and the most negative eigenvalue of the matrix, with its sign reversed and divided by $2\eta k$, is the growth rate. This gives a shortest unstable wavelength of 34.76 µm, a fastest one of 60.41 µm and a peak rate of $1.154\times10^{-4}$ s⁻¹. The last digits of these three values depend on how the elastic constants of a prestressed solid are defined, which is itself a matter of order $\sigma/\bar E$. If the same constants are assigned to the Jaumann (corotational) rate of the Kirchhoff stress, the values become 34.86 µm, 60.57 µm and $1.151\times10^{-4}$ s⁻¹. Such a change acts on both wavelengths alike and moves their ratio by less than $10^{-4}$.

The wavelength ratio is now 1.7377, about 0.3 % above $\sqrt3$. At a quarter of the stress, with the elastic constants unchanged, it is 1.7335. The excess over $\sqrt3$ has fallen by a factor of four, from 0.0056 to 0.0014, as expected of a correction proportional to $\sigma/\bar E$. If such a linear correction is removed by taking $(4\times1.73345-1.73767)/3$, the result is 1.7320. The factor $\sqrt3$ is thus the thin-plate limit, and at the stress of the example the limit is close.

A stricter demand on the size of the substrate comes from the force balance of the whole part. Consider a free plate of half-thickness $H$ with the same scale on both faces. Symmetry prevents it from bending, and each half-thickness must balance the force of one scale. The alloy therefore carries the equal biaxial tension $S=\sigma h/H$. Its mean stress is $2S/3$, so the in-plane deviatoric stress is $S-2S/3=S/3$. In a Newtonian liquid this equals $2\eta\dot e$, and the part stretches in both directions at the rate

$$\dot e=\frac{S}{6\eta}=\frac{\sigma h}{6\eta H}.$$

The scale is stretched with it. Under equal biaxial compression its elastic strain is $\sigma(1-\nu)/E$, so the stress changes as

$$\frac{d\sigma}{dt}=-\frac{E}{1-\nu}\,\dot e=-r\sigma,\qquad r=\frac{Eh}{6(1-\nu)\eta H}, \tag{12}$$

provided that continued oxidation does not restore it. Dividing $r$ by the peak growth rate $s_m=\sigma hk_m/(3\eta)$ removes the viscosity:

$$\frac{r}{s_m}=\frac{H_*}{H},\qquad H_*=\frac{E}{2(1-\nu)\sigma k_m}. \tag{13}$$

For the example, $H_*=350/(2\times0.76\times1\times0.1038)$ µm, which is 2.22 mm. A part of this half-thickness loses stress as fast as its wrinkles grow. The length is some forty times the 56 µm that sufficed for the flow. The two requirements concern different boundary conditions: a rigid base holds the liquid and prevents the stretching, whereas a free part can stretch however small the ripples are. A more viscous Newtonian alloy does not help, since it slows both processes equally.

The example assumes a heavy plate with $H=25$ mm. During tenfold growth the exponent of the stress decay is $rt=(2.22/25)\ln10=0.204$, and the scale loses 18.5 % of its stress. Since $s_m$ varies as $\sigma^{3/2}$ and $\lambda_m$ as $\sigma^{-1/2}$ at fixed thickness, the peak rate at the end of this period is about 26 % lower than at the start, and the wavelength that then grows fastest is about 11 % longer. The 5.55 h found with constant $N$ is therefore an underestimate of the time needed when the stress is not replenished.

For thinner parts the loss is decisive. At every moment no ripple grows faster than the current peak rate, which falls as $s_me^{-3rt/2}$. Integrating this over all later time bounds the total growth:

$$\ln\frac{A(\infty)}{A(0)}\le\frac{2s_m}{3r}=\frac{2H}{3H_*}. \tag{14}$$

A sheet 1 mm thick has $H=0.5$ mm, and the bound on the logarithm is 0.15. Within this model, a ripple on such a sheet could grow by no more than about 16 % unless new oxide kept restoring the stress.

The scale itself may also creep. This changes the stability problem qualitatively, because a bent plate that creeps gradually forgets its bending moment. Let the bending moment be $M$, and let it relax with a single time $\tau$:

$$\dot M=D\,\dot\kappa-\frac M\tau,$$

where $\kappa$ is the curvature. For growth as $e^{st}$ this gives $M=g(s)D\kappa$ with $g(s)=s\tau/(1+s\tau)$, so the bending stiffness $D$ is replaced by $g(s)D$. If oxidation holds $N$ constant despite the creep, the growth rate obeys

$$2\eta s=Nk-g(s)Dk^3. \tag{15}$$

Multiplying by $1+s\tau$ and collecting powers of $s$ yields

$$2\eta\tau s^2+\left(2\eta-Nk\tau+Dk^3\tau\right)s-Nk=0 .$$

The product of the two roots is $-Nk/(2\eta\tau)$, which is negative at every $k$. One root is therefore always positive: a creeping scale under maintained compression has no shortest unstable wavelength within this model, and the quotient $\lambda_m/\lambda_c$ loses its strict meaning. Well below the old $\lambda_c$, however, growth is slow if $\tau$ is much longer than $1/s_m$. If the drag of the substrate is neglected there, (15) reduces to $g(s)=k_c^2/k^2$, or $s\tau=k_c^2/(k^2-k_c^2)$, and the rate is set by the creep of the scale.

There is still a fastest ripple. Differentiating (15) with respect to $k$ and setting $ds/dk=0$ gives $N=3g(s)Dk^2$. The peak wavenumber is thus $k_m/\sqrt{g}$, with $g$ taken at the new peak rate. Since $g<1$, the fastest wavelength is shorter than before. Inserting this condition into (15) leaves $s=Nk/(3\eta)$, so the peak rate rises by the same factor $1/\sqrt g$.

To estimate $\tau$, treat the creeping scale as an incompressible liquid of viscosity $\eta_s$ in plane strain. With $\dot e_{zz}=-\dot e_{xx}$ and no stress across the plate, $0=-p-2\eta_s\dot e_{xx}$, and then $\sigma_{xx}=-p+2\eta_s\dot e_{xx}=4\eta_s\dot e_{xx}$. Comparison with the elastic relation $\sigma_{xx}=\bar Ee_{xx}$ suggests $\tau=4\eta_s/\bar E$. A single time is an approximation, because the elastic and viscous responses have different ratios of lateral to axial stress. For the rough value $\eta_s=10^{16}$ Pa s, $\tau=29.9$ h. Solving the relaxing-moment equations numerically as an eigenvalue problem gives a fastest wavelength of 58.3 µm and a peak rate of $1.20\times10^{-4}$ s⁻¹, both about 4 % from the elastic values. At half of $\lambda_c$, where an elastic scale is stable, the creeping scale has the small positive rate $3.1\times10^{-6}$ s⁻¹. The formula without substrate drag gives $1/(3\tau)$ there, which is the same to two digits. The assumption that $N$ is maintained matters more than these shifts. Under equal biaxial compression the scale creeps at the rate $\sigma/(6\eta_s)$, so its stress would decay at the rate $E/[6(1-\nu)\eta_s]=7.7\times10^{-6}$ s⁻¹ and fall by 14 % in 5.55 h if oxidation did not restore it.

Thickening is modest during the growth period itself but not before it. If the scale thickens parabolically, with $h^2$ proportional to time, and took roughly 50 h to reach its first micrometre, then in the next 5.55 h it thickens by $\sqrt{1+5.55/50}-1=5.4$ %. At fixed stress, $\lambda_m$ grows in proportion and the peak rate does not change. For the same reason, ripples would already grow while the first micrometre forms, if the stress were present then. For a fixed wavenumber, $y=k/k_m=Y\sqrt{t/T}$ over a period $T$, where $Y$ is the value at its end. Integrating $s_m(3y-y^3)/2$ gives $\ln[A(T)/A(0)]=s_mT\,(Y-Y^3/5)$, which is largest at $Y^2=5/3$, where it equals $0.861\,s_mT$. For $T=50$ h this is 17.9, far beyond the linear range. Tenfold growth would be reached after 6.4 h, when the scale is 0.36 µm thick, at a wavelength near 17 µm. The example therefore describes a scale that is still nearly flat at 1 µm because its compression arrived late, and not one that carried 1 GPa throughout its growth. Two further effects are small. An interface tension of roughly 1.5 N/m opposes the lengthening of the surface and reduces $N$ by 0.15 %. The elasticity of the alloy, with a shear modulus $G$ of roughly 40 GPa, matters through the ratio of its relaxation time $\eta/G$ to the growth time. This ratio is $s_m\eta/G=8.6\times10^{-4}$, so the alloy has ample time to flow.

The linear theory also requires a small amplitude. A ripple lengthens the scale by the average strain $\langle(w')^2\rangle/2=k^2A^2/4$, which lowers the compressive stress by $\bar Ek^2A^2/4$ if the ends of the scale do not move in. At $A=200$ nm and $k=k_m$ this is 4.0 % of $\sigma$. Because it grows as $A^2$, it would reach the full stress at an amplitude five times larger, about 1 µm. The linear growth law must fail before then.

The parameters are meant to lie near those of an alumina scale on a weak ferritic FeCrAl alloy at about 1000 °C, but they are rough, and 1 GPa is at the high end for a growth stress. The viscosity corresponds to a uniaxial creep rate $\sigma_u/(3\eta)$ of $1.1\times10^{-5}$ s⁻¹ at an applied stress $\sigma_u$ of 10 MPa. Real alloys commonly creep faster than in proportion to stress once the stress is high enough, and a single viscosity then describes only a limited range. In the example the ripple loads the alloy with a normal stress of amplitude $2\eta k_ms_mA=1.44$ MPa when $A=200$ nm. At the surface this is pressure alone, which does not make the alloy creep. Below it, $W=V(1-kz)e^{kz}$ gives a shear stress of amplitude $2\eta kV\,k|z|e^{kz}$, which is largest at the depth $1/k$, where it is $1/e$ of the surface normal stress. In plane strain the equivalent uniaxial stress is $\sqrt3$ times this shear stress, or about 0.9 MPa. This is a tenth of the stress at which the viscosity was quoted. If the creep rate varied as the cube of the stress over that range, the effective viscosity at 0.9 MPa would be about a hundred times larger. In a 1 mm sheet the uniform tension $S=2$ MPa exceeds the stress due to the ripple. Whether one viscosity describes the alloy across these stresses must be known before the growth time is trusted. Of the assumptions examined here, the one that thin parts break most severely is that of an inexhaustible substrate. The 25 mm half-thickness is far greater than that of common sheet, for which (14) shows that stretching can suppress the wrinkles almost entirely, unless new oxide keeps restoring the stress. The ratio $\sqrt3$ is thus a guide for an elastic scale of nearly fixed thickness whose compression is maintained, on a linearly creeping alloy that is deep compared with the ripple. Wrinkles on real FeCrAl sheet form while the scale grows and creeps, and they are commonly much shorter than the lengths computed here, so the model should not be read as an account of them.
